# Contact Angle of Solder from a Wetting-Balance Force: test program

```python
"""
Wetting balance: contact angle of solder on a vertical rectangular coupon.
Result under test:
    cos(theta) = (F + rho*g*w*t*d) / (gamma * 2*(w+t))
F     net downward force, balance tared with the dry coupon
gamma surface tension, rho liquid density, g gravity
w, t  coupon width and thickness; d depth below the level bath surface
theta contact angle measured through the liquid
Independent checks: numerical meniscus shapes, their lifted weight, and
the numerical derivative of the total energy. SI units inside the program.
"""
import numpy as np
from scipy.constants import g, e, angstrom
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import k0, k1

width, thick, depth = 10e-3, 0.5e-3, 3e-3
tension, density, force = 0.5, 7000.0, 7.0e-3


def infer_angle(F=force, gamma=tension, d=depth, perimeter=None, buoyant=True):
    """Contact angle in radians from the force balance."""
    P = 2 * (width + thick) if perimeter is None else perimeter
    lift = density * g * width * thick * d if buoyant else 0.0
    cosine = (F + lift) / (gamma * P)
    assert -1 <= cosine <= 1, "no contact angle fits these data"
    return np.arccos(cosine)


perimeter = 2 * (width + thick)
volume = width * thick * depth
buoyancy = density * g * volume
theta = infer_angle()
cap_length = np.sqrt(tension / (density * g))


def plate_meniscus(angle):
    """Rise and lifted area beside a wide plate, from the shape equation.
    Lengths are in capillary lengths; integration runs toward the wall."""
    def slope(s, y):
        x, z, phi, area = y
        return [np.cos(phi), np.sin(phi), z, z * np.cos(phi)]

    def at_wall(s, y):
        return y[2] - (np.pi / 2 - angle)
    at_wall.terminal = True
    start = 1e-7
    sol = solve_ivp(slope, (0, 60), [0, start, start, start],
                    events=at_wall, rtol=1e-10, atol=1e-13)
    assert sol.status == 1
    return sol.y[1, -1], sol.y[3, -1]


# Plate: lifted weight and rise against the closed formulas.
plate_error = 0.0
for angle in [np.radians(15), theta, np.radians(75)]:
    rise_num, area_num = plate_meniscus(angle)
    weight_num = density * g * area_num * cap_length**2
    err_w = abs(weight_num / (tension * np.cos(angle)) - 1)
    err_h = abs(rise_num / np.sqrt(2 * (1 - np.sin(angle))) - 1)
    plate_error = max(plate_error, err_w, err_h)
assert plate_error < 1e-6

# Inferred angle put back through the numerical meniscus gives the reading.
rise_scaled, area_scaled = plate_meniscus(theta)
rise = rise_scaled * cap_length
lifted_weight = density * g * area_scaled * cap_length**2 * perimeter
force_back = lifted_weight - buoyancy
assert abs(force_back / force - 1) < 1e-6

# Round rod with the same perimeter: curved meniscus, full shape equation.
rod_radius = perimeter / (2 * np.pi)
rod_scaled = rod_radius / cap_length
r_far = rod_scaled + 10.0


def rod_meniscus(amplitude):
    """Radius, rise and lifted volume where the surface meets angle theta."""
    def slope(s, y):
        r, z, phi, vol = y
        return [-np.cos(phi), np.sin(phi), z + np.sin(phi) / r,
                2 * np.pi * r * z * np.cos(phi)]

    def at_wall(s, y):
        return y[2] - (np.pi / 2 - theta)
    at_wall.terminal = True
    tail = 2 * np.pi * amplitude * r_far * k1(r_far)
    y0 = [r_far, amplitude * k0(r_far),
          np.arctan(amplitude * k1(r_far)), tail]
    sol = solve_ivp(slope, (0, 60), y0, events=at_wall,
                    rtol=1e-10, atol=1e-13)
    assert sol.status == 1
    return sol.y[0, -1], sol.y[1, -1], sol.y[3, -1]


amp = brentq(lambda A: rod_meniscus(A)[0] - rod_scaled, 0.5, 20, xtol=1e-11)
_, rod_rise, rod_vol = rod_meniscus(amp)
rod_rise *= cap_length
rod_vol *= cap_length**3
rod_pull = tension * perimeter * np.cos(theta)
rod_error = abs(density * g * rod_vol / rod_pull - 1)
assert rod_error < 1e-6

# Total energy of rod and liquid in a finite pot, liquid volume conserved.
pot_diameter = 60e-3
pot_area = np.pi * pot_diameter**2 / 4
rod_area = np.pi * rod_radius**2
level0, bottom0 = 30e-3, 30e-3 - depth
liquid = pot_area * level0 - rod_area * depth + rod_vol


def total_energy(bottom):
    """Gravity plus wetting energy, up to terms that do not change."""
    level = ((liquid - rod_vol - rod_area * bottom)
             / (pot_area - rod_area))
    gravity = density * g * (pot_area * level**2 / 2
                             - rod_area * (level**2 - bottom**2) / 2
                             + rod_vol * level)
    wetted = perimeter * (level - bottom + rod_rise)
    return gravity - tension * np.cos(theta) * wetted


step = 1e-4
energy_force = (total_energy(bottom0 + step)
                - total_energy(bottom0 - step)) / (2 * step)
rod_force = rod_pull - density * g * rod_area * depth
assert abs(energy_force - rod_force) < 1e-6 * rod_pull

# Sensitivities: derived formulas against finite differences.
sin_pull = tension * perimeter * np.sin(theta)
dth_dF = -1 / sin_pull
dth_dgamma = 1 / (np.tan(theta) * tension)
dth_dd = -density * g * width * thick / sin_pull
h = 1e-5
num_F = (infer_angle(F=force * (1 + h))
         - infer_angle(F=force * (1 - h))) / (2 * h * force)
num_g = (infer_angle(gamma=tension * (1 + h))
         - infer_angle(gamma=tension * (1 - h))) / (2 * h * tension)
num_d = (infer_angle(d=depth * (1 + h))
         - infer_angle(d=depth * (1 - h))) / (2 * h * depth)
for formula, numeric in [(dth_dF, num_F), (dth_dgamma, num_g),
                         (dth_dd, num_d)]:
    assert abs(numeric / formula - 1) < 1e-6

# Sizes of neglected effects; the assumed magnitudes are round inputs.
deg = np.degrees
temp_change, tension_slope = 20.0, -1e-4
edge_radius = 0.05e-3
film_thick, film_height = 5e-6, 5e-3
shift_temp = infer_angle(gamma=tension + tension_slope * temp_change) - theta
round_perimeter = perimeter - (8 - 2 * np.pi) * edge_radius
shift_edge = infer_angle(perimeter=round_perimeter) - theta
film_weight = density * g * perimeter * film_thick * film_height
shift_film = infer_angle(F=force - film_weight) - theta
level_drop = force / (density * g * pot_area)
shift_pot = infer_angle(d=depth - level_drop) - theta
shift_force = infer_angle(F=force - 0.1e-3) - theta
shift_depth = infer_angle(d=depth - 0.1e-3) - theta
shift_tension = infer_angle(gamma=0.40) - theta
small = [shift_temp, shift_edge, shift_film, shift_pot,
         shift_force, shift_depth]
assert abs(shift_tension) > max(abs(x) for x in small)
assert abs(theta - np.radians(40)) < np.radians(1)

print(f"coupon width, thickness, depth: {width*1e3:.1f}, "
      f"{thick*1e3:.1f}, {depth*1e3:.1f} mm")
print(f"solder tension: {tension:.2f} N/m")
print(f"same tension: {tension/e*angstrom**2:.4f} eV/angstrom^2")
print(f"solder density: {density:.0f} kg/m^3")
print(f"gravity: {g:.5f} m/s^2")
print(f"net downward force: {force*1e3:.2f} mN")
print(f"perimeter: {perimeter*1e3:.1f} mm")
print(f"displaced volume: {volume*1e9:.1f} mm^3")
print(f"buoyancy: {buoyancy*1e3:.3f} mN")
print(f"pull at full wetting (theta = 0): {tension*perimeter*1e3:.2f} mN")
print(f"vertical surface pull: {(force+buoyancy)*1e3:.3f} mN")
print(f"cosine of contact angle: {np.cos(theta):.4f}")
print(f"contact angle: {deg(theta):.2f} degrees")
print(f"angle if buoyancy is omitted: {deg(infer_angle(buoyant=False)):.2f} "
      "degrees")
print("angle if narrow sides are omitted: "
      f"{deg(infer_angle(perimeter=2*width)):.2f} degrees")
print(f"capillary length: {cap_length*1e3:.3f} mm")
print(f"meniscus rise, wide plate: {rise*1e3:.3f} mm")
print(f"meniscus rise, rod of equal perimeter: {rod_rise*1e3:.3f} mm")
print(f"rod radius: {rod_radius*1e3:.3f} mm")
print(f"lifted weight, numerical plate meniscus: {lifted_weight*1e3:.3f} mN")
print(f"force recovered from that meniscus: {force_back*1e3:.4f} mN")
print(f"largest relative error, plate tests: {plate_error:.1e}")
print(f"relative error, rod lifted weight: {rod_error:.1e}")
print(f"rod force from energy derivative: {energy_force*1e3:.4f} mN")
print(f"rod force from force law: {rod_force*1e3:.4f} mN")
print(f"sensitivity to force: {deg(dth_dF)*1e-3:.2f} degrees per mN")
print("sensitivity to tension: "
      f"{deg(dth_dgamma)*0.01:.2f} degrees per 0.01 N/m")
print(f"sensitivity to depth: {deg(dth_dd)*1e-3:.2f} degrees per mm")
for gamma in [0.40, 0.45, 0.55]:
    print(f"angle if tension is {gamma:.2f} N/m: "
          f"{deg(infer_angle(gamma=gamma)):.2f} degrees")
print("smallest tension compatible with reading: "
      f"{(force+buoyancy)/perimeter:.3f} N/m")
print(f"shift, force lower by 0.1 mN: {deg(shift_force):+.2f} degrees")
print(f"shift, depth smaller by 0.1 mm: {deg(shift_depth):+.2f} degrees")
print(f"assumed tension slope: {tension_slope:.1e} N/m per K")
print(f"shift, bath hotter by {temp_change:.0f} K: "
      f"{deg(shift_temp):+.2f} degrees")
print(f"shift, edges rounded to {edge_radius*1e3:.2f} mm radius: "
      f"{deg(shift_edge):+.2f} degrees")
print(f"assumed film thickness, height: {film_thick*1e6:.0f} um, "
      f"{film_height*1e3:.0f} mm")
print(f"film weight: {film_weight*1e3:.3f} mN")
print(f"shift, film above meniscus: {deg(shift_film):+.2f} degrees")
print(f"assumed pot diameter: {pot_diameter*1e3:.0f} mm")
print(f"bath level drop in pot: {level_drop*1e3:.3f} mm")
print(f"shift, level drop: {deg(shift_pot):+.2f} degrees")
print("every check passed")
```

Printed output:

```
coupon width, thickness, depth: 10.0, 0.5, 3.0 mm
solder tension: 0.50 N/m
same tension: 0.0312 eV/angstrom^2
solder density: 7000 kg/m^3
gravity: 9.80665 m/s^2
net downward force: 7.00 mN
perimeter: 21.0 mm
displaced volume: 15.0 mm^3
buoyancy: 1.030 mN
pull at full wetting (theta = 0): 10.50 mN
vertical surface pull: 8.030 mN
cosine of contact angle: 0.7647
contact angle: 40.12 degrees
angle if buoyancy is omitted: 48.19 degrees
angle if narrow sides are omitted: 36.59 degrees
capillary length: 2.699 mm
meniscus rise, wide plate: 2.276 mm
meniscus rise, rod of equal perimeter: 1.688 mm
rod radius: 3.342 mm
lifted weight, numerical plate meniscus: 8.030 mN
force recovered from that meniscus: 7.0000 mN
largest relative error, plate tests: 1.6e-10
relative error, rod lifted weight: 7.2e-11
rod force from energy derivative: 0.8025 mN
rod force from force law: 0.8025 mN
sensitivity to force: -8.47 degrees per mN
sensitivity to tension: 1.36 degrees per 0.01 N/m
sensitivity to depth: -2.91 degrees per mm
angle if tension is 0.40 N/m: 17.08 degrees
angle if tension is 0.45 N/m: 31.82 degrees
angle if tension is 0.55 N/m: 45.96 degrees
smallest tension compatible with reading: 0.382 N/m
shift, force lower by 0.1 mN: +0.84 degrees
shift, depth smaller by 0.1 mm: +0.29 degrees
assumed tension slope: -1.0e-04 N/m per K
shift, bath hotter by 20 K: -0.27 degrees
shift, edges rounded to 0.05 mm radius: -0.28 degrees
assumed film thickness, height: 5 um, 5 mm
film weight: 0.036 mN
shift, film above meniscus: +0.30 degrees
assumed pot diameter: 60 mm
bath level drop in pot: 0.036 mm
shift, level drop: +0.10 degrees
every check passed
```
